Why Eutectic Silicon Forms Flakes Despite Its Low Volume Fraction

**Q:** Eutectic Al-Si contains roughly 13 volume percent silicon. A minority phase below about 30 percent should form rods, because rods have less interface than plates. So why does the unmodified alloy contain flakes? Is the fraction wrong?

**A:** Let us settle the fraction first. Take rounded values: 12.6 wt% Si in the eutectic liquid, 1.6 wt% Si dissolved in the aluminium at 850 K, and practically pure silicon as the other solid. If w is the mass fraction of solid silicon, the silicon balance is

w + (1 − w)(0.016) = 0.126,

so

w = (0.126 − 0.016)/(1 − 0.016) = 0.1118.

Each mass is divided by its density at 850 K, about 2.314 g/cm³ for Si and 2.586 g/cm³ for Al:

f = (0.1118/2.314)/(0.1118/2.314 + 0.8882/2.586) = 0.123.

That is the fraction as the eutectic freezes. If all dissolved silicon later precipitates, w becomes 0.126, and the cold densities 2.33 and 2.70 g/cm³ give 14.3 percent. Your 13 lies between two different quantities. An error of 0.5 wt% in the eutectic composition moves the first between 11.8 and 12.9 percent. The fraction is low in every case, so it is not the culprit.

**Q:** Then the interface argument should apply. Where does the 30 percent come from?

**A:** From comparing areas at equal spacing. Lamellae of period L have two interfaces per period, so their area per volume is S = 2/L. For rods of radius R with centre distance d, let each occupy a cross-section Cd², with C = 1 for a square array and C = √3/2 for a hexagonal one. Then f = πR²/(Cd²), so R = d√(fC/π), and

S = 2πR/(Cd²) = 2√(πf/C)/d.

Setting d = L and equating the areas gives f = C/π: 0.318 for the square array, 0.276 for the hexagonal one. The threshold depends on which length is called the spacing, and nothing obliges rods and plates to grow at the same one.

**Q:** Can the comparison be made without choosing a spacing?

**A:** Yes, if each pattern is compared at its own minimum undercooling, at the same growth speed v. That selection rule is an assumption. I also take a nearly flat, isothermal front, equal molar volumes V, slow growth compared with diffusion over one spacing, and, for now, isotropic interface energies and easy attachment of atoms.

Let c be the atomic fraction of Si in the liquid, cE its eutectic value, and C0 the composition difference of the two solids. Let χ be 1 in front of silicon and 0 in front of aluminium. Aluminium rejects silicon at the rate v f C0 per area, and silicon takes it up at v(1 − f)C0. With z pointing into the liquid, both statements are

−D ∂c/∂z = v C0 (f − χ) at z = 0.

In slow growth c obeys Laplace's equation, so a Fourier component with wavevector k decays as exp(−|k|z). For k ≠ 0 the flux condition gives

D|k| c_k = −v C0 χ_k.

Take c relative to its mean along the front. Its average multiplied by χ is then

⟨cχ⟩ = −v C0 E/D, with E = Σ |χ_k|²/|k| over k ≠ 0.

This equals f times the mean before silicon. Since the total mean is zero, (1 − f) times the mean before aluminium is +v C0 E/D. The difference of the means, aluminium side minus silicon side, is therefore

δ = (v C0 E/D)[1/(1 − f) + 1/f] = v C0 E/[D f(1 − f)].

**Q:** And how does that become an undercooling?

**A:** Label aluminium a and silicon b. Let xa be the mean silicon excess before aluminium and xb the mean depletion before silicon, both relative to cE, so xa + xb = δ. With positive liquidus slopes ma and mb, both phases sit at the same undercooling:

ΔT = ma xa + (σa V/ηa) κa = mb xb + (σb V/ηb) κb.

Here σa and σb are the solid-liquid energies, and ηa and ηb are the entropies lost per mole when each solid forms from eutectic liquid. By the divergence theorem, the mean curvature over a phase is its perimeter times the sine of the contact angle, divided by its area:

κa = S sinθa/(1 − f), κb = S sinθb/f.

The slopes follow from thermodynamics. Let g be the second composition derivative of the liquid's molar free energy. Along the aluminium liquidus, the tangent to the liquid curve must keep touching the solid's free energy. Differentiating that condition gives (cE − cα) g |dc| = ηa |dT|, where cα is the composition of solid aluminium. Since cE − cα = f C0,

ma ηa = f C0 g, and likewise mb ηb = (1 − f) C0 g.

Now solve for the two composition shifts:

xa = ηa ΔT/(f C0 g) − σa V S sinθa/[f(1 − f) C0 g],
xb = ηb ΔT/[(1 − f) C0 g] − σb V S sinθb/[f(1 − f) C0 g].

Add them, set the sum equal to δ, and multiply by f(1 − f)C0 g. The vertical force balance where the three phases meet is σa sinθa + σb sinθb = σ, the Al/Si interface energy. Dividing by V, and writing G = g/V and η = [(1 − f)ηa + fηb]/V, gives

η ΔT = G C0² v E/D + σ S.

The left side is the available free energy per volume. The right side is what diffusion dissipates plus what is stored in new interface.

**Q:** So spacing enters through E and S.

**A:** In opposite ways. For a pattern of spacing L, write E = eL and S = s/L, where e and s depend on shape and f. The right side has the form AL + B/L. Its derivative vanishes at L = √(B/A), where its value is 2√(AB). Hence

ΔTmin = (2/η) √(G C0² v σ e s/D).

The product es contains no spacing, so it settles the isotropic contest. For lamellae, χ_n = sin(nπf)/(nπ) and |k| = 2π|n|/L. The terms n and −n are equal, so

e = Σ sin²(nπf)/(nπ)³ over n ≥ 1, s = 2.

For a disc, the Fourier integral gives χ_k = 2f J1(kR)/(kR), with J1 the Bessel function. This is summed over the hexagonal lattice's wavevectors, and s = 2√(πf/C). The products are equal at f ≈ 0.34.

At f = 0.123, rods have e = 0.01067 and s = 1.338, and lamellae have e = 0.00851 and s = 2. Solving Laplace's equation directly on a grid gives e = 0.01067 and 0.00853. The ratio of products, rods to lamellae, is 0.84.

**Q:** Then rods win, as I said.

**A:** In the isotropic model they do. Look at the margin, though. The undercooling varies as the square root of es, so rods need √0.84 = 0.92 of the lamellar value. Take v = 10 µm/s, D = 5×10⁻⁹ m²/s and σ = 0.3 J/m², an ideal liquid for G, and fusion enthalpies of 10.7 kJ/mol for Al and 50 kJ/mol for Si to estimate η. The minima are 0.270 K for rods and 0.294 K for lamellae. The advantage, taken before rounding, is 0.025 K.

The size can be traced. At the lamellar minimum, L = 2.37 µm and half the undercooling pays for interface. That cost is 2σ/L = 0.6/(2.37×10⁻⁶) = 2.5×10⁵ J/m³. Divided by 0.147 K it gives η ≈ 1.7×10⁶ J/(m³ K), the value implied by the enthalpies when f in η is taken as the mole fraction of the silicon phase, 0.108. The volume fraction 0.123 would give 1.8×10⁶.

**Q:** Would a still lower silicon fraction make the rod argument decisive?

**A:** In relative terms it strengthens, but slowly. For small f, the lamellar terms are about f²/(nπ) until n reaches roughly 1/(πf), so e scales as (f²/π) ln(1/f). For rods, χ_k is about f for wavevectors up to roughly 1/R. The two-dimensional sum then makes e scale as f²d/R, or f^(3/2), while s scales as f^(1/2). The rod product scales as f² and the lamellar product as f² ln(1/f). The ratio of the lamellar product to the rod product therefore grows only as ln(1/f). If the liquid's properties are held fixed, both undercoolings fall roughly in proportion to f, so the advantage in kelvin eventually shrinks. A difference in interface energy can still reverse the preference, but it must be larger at a lower fraction.

**Q:** How large must it be in Al-Si?

**A:** Suppose plates expose an orientation with effective energy σp, while rods, which must turn through many orientations, have a mean energy σr. Keep f, v and the liquid fixed. Plates have the lower minimum when

σp/σr < 0.84.

An energy lower by little more than 16 percent is enough to reverse the preference. This estimate gives each pattern one effective energy and neglects the extra torques that anisotropy exerts at the junctions. It shows that fraction alone cannot guarantee rods. It does not show that interface energy is what makes the flakes.

**Q:** What else is different about silicon?

**A:** The way it grows. Consider a surface layer with a fraction x of its sites filled, at zero driving force. In a mean-field model its free energy per site, in units of kT, is

F = αx(1 − x) + x ln x + (1 − x) ln(1 − x), α = ξH/(R_g T).

H is the fusion enthalpy, R_g the gas constant, and ξ the fraction of an atom's bonds that lie within the layer. The second derivative is 1/[x(1 − x)] − 2α. Because 1/[x(1 − x)] is at least 4, F has a single minimum, at half filling, when α < 2. Such a surface is rough and accepts atoms almost anywhere. For α > 2 half filling is a maximum, and two minima move towards empty and full as α grows: the surface is a facet.

On Al {111}, six of twelve bonds lie in the layer, so α = 0.5 × 10700/(8.314 × 850) = 0.76. In a silicon {111} double layer it is three of four, so α = 0.75 × 50000/(8.314 × 850) = 5.3. In pure silicon at its own melting point the value is 2.7. The cooler aluminium-rich melt makes silicon more strongly faceted. Silicon's heat of dissolution there is nearer 40 than 50 kJ/mol, which lowers 5.3 to just over 4. The threshold of 2 is a mean-field value. Solved exactly, a layer with three in-layer bonds per atom orders only above α = 3.95, so 4 is marginal and 2.7 lies below it, although real silicon shows {111} facets in its own melt. Use α to rank aluminium against silicon, not as a sharp criterion.

**Q:** A facet can still grow. Why should it favour a flake?

**A:** A perfect facet must first nucleate a new layer. Let β be the energy of a step per length, h the layer height, and Δg the driving free energy per volume. A disc of radius r costs

W(r) = 2πrβ − πr²hΔg.

The maximum is at r = β/(hΔg), and the barrier is W = πβ²/(hΔg). Near equilibrium Δg = HΔT/(TV). For silicon, H = 50 kJ/mol, T = 850 K and a molar volume V = 1.2×10⁻⁵ m³/mol give 4.9×10⁶ J/m³ per kelvin. Here ΔT is silicon's own undercooling, the part left for attachment after the local liquid composition and curvature are counted. It need not equal the undercooling of the whole front. With a rough β = 2×10⁻¹¹ J/m and h = 0.314 nm, the barrier at the lamellar undercooling of 0.294 K is 238 kT, so

W/kT ≈ (70 K)/ΔT.

If each nucleated layer spreads before the next forms, the face advances at hNν exp(−W/kT), where N is the number of sites and ν the attempt rate. A {111} facet 1 µm on a side has about 7.8×10⁶ sites. With ν = 10¹² per second and v = 10 µm/s, the logarithm of hNν/v is 33. The facet keeps pace at

ΔT = 70/33 = 2.1 K.

The rod argument leaves nothing for this, because diffusion and interface use the whole 0.294 K. Even if the liquid became rich enough in silicon to halt aluminium, silicon would have only ΔT(1 + mb/ma), about 0.8 K with the ideal-liquid slopes. A non-ideal liquid can raise this to about 1.2 K, still well short of 2.1 K. Within this model, perfect silicon facets are immobile at the undercooling on which the rod argument relies.

**Q:** Then nothing grows until 2.1 K?

**A:** The front need not be that cold, because only silicon needs the extra drive. Call silicon's own undercooling u. Its condition becomes ΔT = mb xb + (σb V/ηb) κb + u, and the earlier addition now gives

η ΔT = G C0² v E/D + σ S + f ηb u/V.

When silicon lags, the liquid ahead becomes richer in it, so part of the drive comes from aluminium's side. The front's undercooling rises by only ma u/(ma + mb), about 0.36 u with these inputs (about 0.32 u for a non-ideal liquid), and u = 2.1 K brings the lamellar minimum to about 1.1 K.

Something may also supply steps more cheaply. One candidate is the re-entrant corner where a twin plane meets the surface. Let the nucleus be a circular segment whose straight side lies along the corner and costs βw per length. Let t be its contact angle. The arc length is 2rt, the straight side 2r sin t, and the area r²(t − sin t cos t). Line-tension balance at the ends requires βw = −β cos t. Substitution gives

W(r) = (t − sin t cos t)(2rβ − r²hΔg).

The critical radius is unchanged, and the barrier is the disc's barrier times (t − sin t cos t)/π. If the corner side costs nothing, t = π/2 and the barrier is halved. If it costs as much as an ordinary step, t = π and the advantage disappears.

A corner 1 µm long has about 2600 sites, for which the logarithm is 25. A cost-free corner keeps pace when silicon's own undercooling is 35/25 = 1.4 K, which puts the front at about 0.8 K. With the same 1.4 K, the flat facet advances at about 4×10⁻⁸ of the edge speed.

A single twin plane has such corners only on alternate sides of its rim, and growth there can remove them. Two or more parallel twin planes can keep corners available all round. The crystal can then extend in the two directions of those planes while its broad {111} faces hardly thicken. That is a plate. A round rod would require sideways growth and turning that these facets resist.

**Q:** How firmly does that depend on the corner?

**A:** The mechanism needs a ledge source at the edges, not necessarily this one. The corner must persist, and its line cost must stay below roughly 0.4β for facets of about this size. Above that, its smaller number of sites outweighs its lower barrier. Dislocations can also supply steps without nucleation. If they emerged on the broad faces, those faces would thicken too, and the contrast would weaken.

The step energy is the least secure input. Silicon's required undercooling varies as β², so halving β lowers the flat-facet value from 2.1 to 0.53 K and the corner value from 1.4 to 0.35 K. These still add 0.1 to 0.2 K to the front's undercooling. A cost shared by both shapes cannot choose between them, however. What bears on shape is the difference between growth led by flat facets and growth led by edges. At the front it is about 0.36 × 0.72 = 0.26 K, and 0.07 K with β halved. That still exceeds the rod advantage of 0.025 K, but at about 0.3 of the assumed β the two would be equal. Such a value is not excluded. The exactly solved layer model gives a step energy of 2.5×10⁻¹¹ J/m for 50 kJ/mol but only 0.6×10⁻¹¹ J/m for 40 kJ/mol, although that model appears to understate faceting, since it leaves pure silicon rough.

The estimate also assumes that a step crosses the 1 µm facet before the next layer forms. That takes about 3 cm/s. Diffusion in the liquid may not allow steps that fast, and slower steps would raise the requirement. Using 40 instead of 50 kJ/mol in the driving force would raise silicon's required undercooling by a quarter. The kinetic estimate is good for scale, not for a second digit.

**Q:** How does this compare with the real alloy?

**A:** The composition and growth speed are in the range of ordinary directional freezing, and unmodified Al-Si does form coarse, faceted flakes. Its spacing is irregular and generally coarser than the minimum-undercooling rule predicts, so 2.37 µm should not be used as a design value. With the step energy used here, the assumption that fails most seriously is easy attachment: its failure moves the front's undercooling from about 0.3 K to between 0.8 and 1.1 K.

Other neglected effects are not all small beside the rod advantage. A spacing three times the optimum multiplies the lamellar undercooling by (3 + 1/3)/2 = 1.67, which adds about 0.2 K. In a gradient of 10 K/mm, a height difference of one lamellar period changes the temperature by 0.024 K, about the whole advantage. The atomic volume of silicon exceeds that of aluminium by 21 percent, and the real liquid is not ideal. Both limit the accuracy of the absolute undercoolings. The correction for finite growth speed in the diffusion field is below 0.04 percent.

**Q:** Yet alloys treated with strontium or sodium do contain silicon fibres. Doesn't that rescue the rule?

**A:** It separates the two questions. Small additions leave the silicon fraction nearly unchanged, yet the form changes from flakes to fibres. They are understood to act on silicon's growth and twinning, though the estimates here do not derive how. A low fraction makes rods favourable when the interfaces are nearly isotropic and both phases attach atoms easily. In unmodified Al-Si the second condition fails. Attachment to silicon adds roughly 0.5 to 0.8 K to the front's undercooling in this estimate. The part that depends on whether edges or flat facets lead the growth is about 0.3 K, or 0.07 K if the step energy is halved, while the preference for rods is worth about 0.025 K. The main inputs are listed in the numerical output.

Calculated quantities

```
Eutectic temperature: 850 K
Eutectic Si content: 12.6 wt%
Si dissolved in Al at eutectic: 1.6 wt%
Cold density Al: 2.7 g/cm3
Cold density Si: 2.33 g/cm3
Hot density Al: 2.586 g/cm3
Hot density Si: 2.314 g/cm3
Si mass fraction as frozen: 11.18 wt%
Si volume fraction as frozen: 12.33 vol%
Same, eutectic 0.5 wt% lower: 11.78 vol%
Same, eutectic 0.5 wt% higher: 12.88 vol%
Cold Si fraction, all precipitated: 14.31 vol%
Cold fraction from crystal cells: 14.3 vol%
Equal-spacing threshold, square: 0.3183
Equal-spacing threshold, hexagonal: 0.2757
Minimum-undercooling threshold: 0.3417
Threshold shift, lattice cutoff 60 to 120: -0.00011
E/spacing rods, lattice sum: 0.01067
E/spacing rods, finite volumes: 0.01067
E/spacing lamellae, series: 0.008513
E/spacing lamellae, finite volumes: 0.008527
S*spacing rods: 1.338
ES ratio rods/lamellae = reversal energy ratio: 0.8378
Growth speed: 10 um/s
Liquid diffusivity: 5e-09 m2/s
Al/Si interface energy: 0.3 J/m2
Minimum undercooling rods: 0.27 K
Minimum undercooling lamellae: 0.294 K
Rod advantage: 0.025 K
Rod centre distance: 1.73 um
Lamellar period: 2.37 um
Fusion enthalpy Al: 10.7 kJ/mol
Fusion enthalpy Si: 50 kJ/mol
In-layer bond fraction Al {111}: 0.5
In-layer bond fraction Si {111}: 0.75
Jackson parameter Al at eutectic: 0.757
Jackson parameter Si at eutectic: 5.31
Jackson parameter Si in pure melt: 2.67
Si step energy: 2e-11 J/m
Si layer height: 0.314 nm
Attempt rate per site: 1e+12 1/s
Facet side: 1 um
Flat-facet barrier at lamellar undercooling: 238 kT
Undercooling needed, flat facet: 2.11 K
Undercooling needed, free corner: 1.39 K
Facet/edge speed at corner undercooling: 3.7e-08
Largest useful corner cost/step energy: 0.42
Flat-facet undercooling, half step energy: 0.528 K
Neglected Peclet correction: 0.038 %
Neglected Si/Al molar volume excess: 21 %
Thermal gradient: 10 K/mm
Temperature change over one lamellar period: 0.024 K
```
